# Why room-temperature oxide films seem to stop growing: verification in Python

```python
"""Cabrera-Mott oxidation: an apparent stop without an equilibrium thickness.

Result under test: dX/dt = u exp(X1/X), X1 = z a V/(2 kT),
u = volume * sites * attempt * exp(-W/kT), is the injection-limited flux of
a hopping chain whose driving free energy A does not depend on thickness X.
Its integral is u t = F(X)-F(X0), F = X exp(-X1/X) - X1 E1(X1/X).
z: ion charge number; a: hop length; V: potential drop across the film;
W: entry barrier; S: interior saddle energy; G: free energy released by
the ion apart from the potential drop; A = G + z V.
Energies in eV, lengths in angstrom, times in s, temperatures in K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

KB = constants.k / constants.e
DAY, YEAR = constants.day, constants.year
z, a, V, W = 3, 4.0, 1.5, 1.6
volume, sites, attempt = 20.0, 0.1, 1e13
T, T_warm, X0 = 300.0, 400.0, 10.0
S, well, G = 1.4, 0.6, 1.0
u0 = volume * sites * attempt


def field_length(temp):
    return z * a * V / (2 * KB * temp)


def bare_rate(temp):
    return u0 * np.exp(-W / (KB * temp))


def rate(X, temp=T):
    return bare_rate(temp) * np.exp(field_length(temp) / X)


def F(X, temp=T):
    X1 = field_length(temp)
    return X * np.exp(-X1 / X) - X1 * exp1(X1 / X)


def growth_time(X, temp=T, start=X0):
    return (F(X, temp) - F(start, temp)) / bare_rate(temp)


def thickness(t, temp=T, start=X0):
    return brentq(lambda X: growth_time(X, temp, start) - t,
                  start, 300.0, maxiter=500)


def chain_flux(N, temp, drop, saddle, release):
    """Master-equation flux in units of attempt*exp(-W/kT), and occupations.

    drop is the energy z V gained by an ion over the whole film."""
    beta = 1 / (KB * temp)
    f = beta * drop / (2 * (N + 1))
    site_energy = np.full(N + 2, well)
    site_energy[0], site_energy[-1] = 0.0, -release
    saddles = np.full(N + 1, saddle)
    saddles[0] = W
    forward = np.exp(-beta * (saddles - site_energy[:-1] - W) + f)
    backward = np.exp(-beta * (saddles - site_energy[1:] - W) - f)
    bands = np.zeros((3, N))
    bands[1] = forward[1:] + backward[:-1]
    bands[0, 1:] = -backward[1:N]
    bands[2, :-1] = -forward[1:N]
    source = np.zeros(N)
    source[0] += forward[0]
    source[-1] += backward[N]
    occupation = solve_banded((1, 1), bands, source)
    return forward[0] - backward[0] * occupation[0], occupation


def closed_flux(N, temp, drop, saddle, release):
    beta = 1 / (KB * temp)
    f = beta * drop / (2 * (N + 1))
    g = np.exp(beta * (saddle - W))
    total = np.sum(np.exp(-2 * f * np.arange(1, N + 1)))
    drive = -np.expm1(-beta * (release + drop))
    return np.exp(f) * drive / (1 + g * total)


# Hopping chain: general flux, its sign, and equilibrium at A = 0 only.
test_drop = 0.3
for N in (1, 4, 30):
    for saddle in (W - 0.2, W, W + 0.1):
        for A in (-0.05, 0.0, 0.05):
            J, _ = chain_flux(N, T, test_drop, saddle, A - test_drop)
            formula = closed_flux(N, T, test_drop, saddle, A - test_drop)
            scale = np.exp(test_drop / (2 * KB * T * (N + 1)))
            assert abs(J - formula) < 1e-7 * scale
            if A == 0:
                assert abs(J) < 1e-7 * scale
            else:
                assert J * A > 0

# The injection-limited rate in the range used by the example.
worst, highest_occupation = 0.0, 0.0
for N, temp in ((3, T), (4, T), (9, T), (9, T_warm), (11, T_warm)):
    J, occupation = chain_flux(N, temp, z * V, S, G)
    mott = np.exp(field_length(temp) / ((N + 1) * a))
    worst = max(worst, abs(J / mott - 1))
    highest_occupation = max(highest_occupation, occupation.max())
assert worst < 1e-5
assert highest_occupation < 1e-8

# Thick film with equal saddles: slow growth persists as 2 X1/X.
N_thick = 1999
X_thick = (N_thick + 1) * a
J_thick, _ = chain_flux(N_thick, T, z * V, W, G)
f_thick = field_length(T) / X_thick
assert abs(J_thick / (2 * np.sinh(f_thick)) - 1) < 1e-6
assert abs(J_thick / (2 * f_thick) - 1) < 1e-3

# Integrated growth law against quadrature and against time stepping.
for X in (12.0, 18.0, 35.0):
    direct = quad(lambda x: 1 / rate(x), X0, X, epsabs=0, epsrel=1e-10)[0]
    assert abs(direct / growth_time(X) - 1) < 1e-7
times = np.array([1.0, 3600.0, DAY, YEAR])
run = solve_ivp(lambda t, y: rate(y), (0, YEAR), [X0], method="Radau",
                t_eval=times, rtol=1e-8, atol=1e-9)
assert run.success
assert np.allclose(run.y[0], [thickness(t) for t in times], atol=1e-4)

X1, u = field_length(T), bare_rate(T)
X_day, X_year = thickness(DAY), thickness(YEAR)
for t, X in ((DAY, X_day), (YEAR, X_year)):
    scaled = t * rate(X) * X1 / X**2
    assert 1 - 2 * X / X1 < scaled < 1
scaled_day = DAY * rate(X_day) * X1 / X_day**2

# Apparent limits: root of the rate against the explicit expression.
limits = {}
for name, threshold, temp in (("1 A/day, 300 K", 1 / DAY, T),
                              ("1 A/year, 300 K", 1 / YEAR, T),
                              ("1 A/day, 350 K", 1 / DAY, 350.0)):
    root = brentq(lambda X: np.log(rate(X, temp) / threshold), 5, 200)
    explicit = (z * a * V / 2) / (W - KB * temp * np.log(u0 / threshold))
    assert abs(root - explicit) < 1e-6
    limits[name] = explicit
assert limits["1 A/year, 300 K"] > limits["1 A/day, 300 K"]
assert limits["1 A/day, 350 K"] > limits["1 A/day, 300 K"]

# Control: same initial rate, but response only linear in the field.
linear = solve_ivp(lambda t, y: rate(X0) * X0 / y, (0, DAY), [X0],
                   method="Radau", rtol=1e-8, atol=1e-8)
X_linear = linear.y[0, -1]
assert linear.success and X_linear > 50 * X_day

# Warming the old film restarts growth with V unchanged.
X_rewarmed = thickness(DAY, T_warm, X_year)
warm = solve_ivp(lambda t, y: rate(y, T_warm), (0, DAY), [X_year],
                 method="Radau", rtol=1e-8, atol=1e-9)
assert warm.success and abs(warm.y[0, -1] - X_rewarmed) < 1e-4
X_unwarmed = thickness(YEAR + DAY)
assert X_rewarmed - X_year > 100 * (X_unwarmed - X_year)


# Cosine barrier: field lowering beyond the linear term.
def cosine_barrier(X):
    s = z * V * a / (np.pi * W * X)
    return W * (np.sqrt(1 - s * s) - s * np.arccos(s))


def searched_barrier(X):
    def energy(x):
        return W / 2 * (1 - np.cos(2 * np.pi * x / a)) - z * V * x / X
    opts = {"xatol": 1e-10}
    low = minimize_scalar(energy, bounds=(0, a / 4), method="bounded",
                          options=opts).fun
    high = -minimize_scalar(lambda x: -energy(x), bounds=(a / 4, a / 2),
                            method="bounded", options=opts).fun
    return high - low


for X in (10.0, 18.0, 30.0):
    assert abs(cosine_barrier(X) - searched_barrier(X)) < 1e-7


def cosine_time(X):
    return quad(lambda x: np.exp(cosine_barrier(x) / (KB * T)) / u0,
                X0, X, epsabs=0, epsrel=1e-8, limit=200)[0]


X_cos_day, X_cos_year = [
    brentq(lambda X: np.log(cosine_time(X) / t), X0 + 0.01, 50)
    for t in (DAY, YEAR)]
assert X0 < X_cos_day < X_day and X_cos_day < X_cos_year < X_year

print(f"charge number z = {z}; hop length a = {a:.1f} angstrom")
print(f"potential drop V = {V:.1f} V; entry barrier W = {W:.1f} eV")
print(f"oxide volume per ion = {volume:.0f} angstrom^3")
print(f"entry sites = {sites:.1f} per angstrom^2")
print(f"attempt frequency = {attempt:.0e} 1/s")
print(f"temperature = {T:.0f} K; kT = {KB*T:.5f} eV")
print(f"initial thickness = {X0:.0f} angstrom")
print(f"interior saddle S = {S:.1f} eV; well = {well:.1f} eV")
print(f"release G = {G:.1f} eV; driving energy A = {G+z*V:.1f} eV")
print(f"prefactor volume*sites*attempt = {u0:.1e} angstrom/s")
print(f"field length X1 = {X1:.1f} angstrom")
print(f"zero-field rate u = {u:.3e} angstrom/s")
print(f"initial rate = {rate(X0):.2f} angstrom/s")
print("time; thickness (angstrom); rate (angstrom/s)")
for label, t in (("1 s", 1.0), ("1 hour", 3600.0), ("1 day", DAY),
                 ("10 days", 10 * DAY), ("1 year", YEAR),
                 ("100 years", 100 * YEAR)):
    X = thickness(t)
    print(f"  {label}: {X:.2f}; {rate(X):.3e}")
print(f"thickness at 1 day = {X_day/10:.2f} nm")
print(f"field at 1 day = {V/X_day:.4f} V/angstrom")
print(f"barrier lowering at 1 day = {z*a*V/(2*X_day):.3f} eV")
print(f"X^2/X1 at 1 day = {X_day**2/X1:.3f} angstrom")
print(f"t*rate/(X^2/X1) at 1 day = {scaled_day:.4f}")
print(f"growth in second day = {thickness(2*DAY)-X_day:.3f} angstrom")
print(f"growth in day after 1 year = {X_unwarmed-X_year:.5f} angstrom")
print(f"time to double 1-day film = {growth_time(2*X_day)/YEAR:.1f} years")
for name, value in limits.items():
    print(f"apparent limit at {name} = {value:.2f} angstrom")
print(f"linear-response film at 1 day = {X_linear:.0f} angstrom")
print(f"year-old film after 1 day at {T_warm:.0f} K = "
      f"{X_rewarmed:.2f} angstrom")
print(f"rate jump on warming = {rate(X_year,T_warm)/rate(X_year):.3e}")
print(f"cosine barrier, 1 day = {X_cos_day:.2f} angstrom")
print(f"cosine barrier, 1 year = {X_cos_year:.2f} angstrom")
print(f"largest chain/Cabrera-Mott deviation = {worst:.1e}")
print(f"largest interior occupation = {highest_occupation:.1e}")
print(f"thick equal-saddle film = {X_thick:.0f} angstrom")
print(f"its flux / zero-field entry flux = {J_thick:.5f}")
print("PASS")
```

Running it gives:

```
charge number z = 3; hop length a = 4.0 angstrom
potential drop V = 1.5 V; entry barrier W = 1.6 eV
oxide volume per ion = 20 angstrom^3
entry sites = 0.1 per angstrom^2
attempt frequency = 1e+13 1/s
temperature = 300 K; kT = 0.02585 eV
initial thickness = 10 angstrom
interior saddle S = 1.4 eV; well = 0.6 eV
release G = 1.0 eV; driving energy A = 5.5 eV
prefactor volume*sites*attempt = 2.0e+13 angstrom/s
field length X1 = 348.1 angstrom
zero-field rate u = 2.644e-14 angstrom/s
initial rate = 34.80 angstrom/s
time; thickness (angstrom); rate (angstrom/s)
  1 s: 11.52; 3.552e-01
  1 hour: 15.40; 1.743e-04
  1 day: 17.68; 9.466e-06
  10 days: 19.77; 1.173e-06
  1 year: 24.19; 4.710e-08
  100 years: 33.48; 8.664e-10
thickness at 1 day = 1.77 nm
field at 1 day = 0.0849 V/angstrom
barrier lowering at 1 day = 0.509 eV
X^2/X1 at 1 day = 0.897 angstrom
t*rate/(X^2/X1) at 1 day = 0.9114
growth in second day = 0.585 angstrom
growth in day after 1 year = 0.00406 angstrom
time to double 1-day film = 191.5 years
apparent limit at 1 A/day, 300 K = 17.50 angstrom
apparent limit at 1 A/year, 300 K = 24.87 angstrom
apparent limit at 1 A/day, 350 K = 26.99 angstrom
linear-response film at 1 day = 7754 angstrom
year-old film after 1 day at 400 K = 42.74 angstrom
rate jump on warming = 1.435e+05
cosine barrier, 1 day = 16.44 angstrom
cosine barrier, 1 year = 22.98 angstrom
largest chain/Cabrera-Mott deviation = 5.7e-08
largest interior occupation = 8.3e-11
thick equal-saddle film = 8000 angstrom
its flux / zero-field entry flux = 0.08706
PASS
```
